# Near-field heat exchange between two small particles: the inverse-sixth-power law: test program

```python
"""Near-field heat exchange of two small particles (dipole limit).

Result under test, with hbar = 1 and Coulomb potential 1/r:
  P = 12/(pi d^6) * integral_0^inf w Im(a1) Im(a2) [n(w,T1)-n(w,T2)] dw
P: net power from particle 1 to 2; d: centre distance; a1, a2: dipole
polarizabilities (volumes); n: Bose occupation; T1, T2: temperatures.
It counts electric dipoles only, and holds for radius << d << c/w, weak
repeated scattering and negligible magnetic-dipole (eddy-current) absorption.
The example uses E = hbar*w in eV, lengths in nm and power in eV/s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, solve_continuous_lyapunov


def bose(energy, thermal_energy):
    return 1.0 / np.expm1(energy / thermal_energy)


# ---- Test: quantum heat current from explicit Hamiltonian dynamics ----
# Each dipole (unit strength) is coupled to its own discrete oscillator bath.
damping, cutoff, n_bath = 0.2, 10.0, 400
resonances = (1.0, 1.1)
coupling = 0.05
spacing = cutoff / n_bath
bath_freq = (np.arange(n_bath) + 0.5) * spacing


def particle_matrix(resonance):
    links = bath_freq * np.sqrt(2 * damping * spacing / np.pi)
    matrix = np.diag(np.concatenate(([0.0], bath_freq**2)))
    matrix[0, 0] = resonance**2 + np.sum(links**2 / bath_freq**2)
    matrix[0, 1:] = matrix[1:, 0] = -links
    return matrix


size = n_bath + 1
blocks = [particle_matrix(w) for w in resonances]
full = np.zeros((2 * size, 2 * size))
full[:size, :size], full[size:, size:] = blocks
full[0, size] = full[size, 0] = -coupling
eigenvalues, modes = eigh(full)
block_modes = [eigh(b) for b in blocks]
assert eigenvalues[0] > 0 and min(b[0][0] for b in block_modes) > 0


def dynamic_current(temp1, temp2, time=100.0):
    cov_x = np.zeros_like(full)
    cov_v = np.zeros_like(full)
    for j, temp in enumerate((temp1, temp2)):
        squared, vectors = block_modes[j]
        w = np.sqrt(squared)
        coth = 1 / np.tanh(w / (2 * temp))
        part = slice(j * size, (j + 1) * size)
        cov_x[part, part] = (vectors * (coth / (2 * w))) @ vectors.T
        cov_v[part, part] = (vectors * (coth * w / 2)) @ vectors.T
    w = np.sqrt(eigenvalues)
    rows = modes[[0, size]]
    x_from_x = (rows * np.cos(w * time)) @ modes.T
    x_from_v = (rows * (np.sin(w * time) / w)) @ modes.T
    v_from_x = (rows * (-w * np.sin(w * time))) @ modes.T
    v_from_v = x_from_x
    xv = x_from_x @ cov_x @ v_from_x.T + x_from_v @ cov_v @ v_from_v.T
    return coupling * (xv[0, 1] - xv[1, 0]) / 2


def bath_alpha(w, resonance):
    shift = damping * w / np.pi * np.log((cutoff - w) / (cutoff + w))
    return 1 / (resonance**2 - w**2 - shift - 1j * damping * w)


hot, cold = 0.5, 0.1
w_grid = np.linspace(1e-5, cutoff * (1 - 1e-6), 100001)
a1, a2 = (bath_alpha(w_grid, w0) for w0 in resonances)
spectrum = (2 / np.pi * coupling**2 * w_grid * a1.imag * a2.imag
            * (bose(w_grid, hot) - bose(w_grid, cold)))
current_weak = trapezoid(spectrum, w_grid)
current_full = trapezoid(spectrum / abs(1 - coupling**2 * a1 * a2)**2, w_grid)
current_dynamic = dynamic_current(hot, cold)
current_equal = dynamic_current(hot, hot)
assert abs(current_dynamic / current_full - 1) < 0.01
assert abs(current_equal / current_dynamic) < 0.005

# ---- Test: classical Langevin steady state in three dimensions ----
direction = np.array([1.0, 2.0, 2.0]) / 3


def langevin_power(distance, gamma=0.1, temp1=2.0, temp2=1.0):
    tensor = (3 * np.outer(direction, direction) - np.eye(3)) / distance**3
    stiffness = np.eye(6)
    stiffness[:3, 3:] = stiffness[3:, :3] = -tensor
    drift = np.block([[np.zeros((6, 6)), np.eye(6)],
                      [-stiffness, -gamma * np.eye(6)]])
    noise = np.diag([0.0] * 6 + [2 * gamma * temp1] * 3
                    + [2 * gamma * temp2] * 3)
    covariance = solve_continuous_lyapunov(drift, -noise)
    return np.trace(tensor @ covariance[:3, 9:])


langevin_near, langevin_far = langevin_power(20.0), langevin_power(40.0)
slope = np.log(langevin_far / langevin_near) / np.log(2)
classical_law = 3 / (0.1 * 20.0**6)
assert abs(langevin_near / classical_law - 1) < 1e-3
assert abs(slope + 6) < 1e-3

# ---- Test: field weights from quadrature of the dipole potential ----
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
cc, pp = np.meshgrid(cos_nodes, phi, indexing="ij")
ss = np.sqrt(1 - cc**2)
unit = np.stack([ss * np.cos(pp), ss * np.sin(pp), cc], -1).reshape(-1, 3)
solid = np.repeat(cos_weights, 24) * 2 * np.pi / 24


def multipole_weight(order, radius=0.1):
    points = np.array([0.0, 0.0, 1.0]) + radius * unit
    potential = points / np.linalg.norm(points, axis=1)[:, None]**3
    legendre = np.polynomial.legendre.Legendre.basis(order)(unit @ unit.T)
    weighted = potential * solid[:, None]
    total = np.sum(weighted * (legendre @ weighted))
    return ((2 * order + 1) / (4 * np.pi))**2 * total / radius**(2 * order)


dipole_weight, quadrupole_weight = multipole_weight(1), multipole_weight(2)
assert abs(dipole_weight - 6) < 1e-6
assert abs(quadrupole_weight - 15) < 1e-5

# ---- Test: retarded field weight by symbolic differentiation ----
xs = sp.symbols("x y z", real=True)
r_sym = sp.sqrt(sum(x**2 for x in xs))
k_test = 0.7
wave = sp.exp(sp.I * sp.Float(k_test) * r_sym) / r_sym
place = dict(zip(xs, (1, 2, 2)))
retarded_sum = 0.0
for i in range(3):
    for j in range(3):
        entry = sp.diff(wave, xs[i], xs[j]) + (k_test**2 * wave if i == j else 0)
        retarded_sum += abs(complex(sp.N(entry.subs(place))))**2
x_test = k_test * 3
retarded_law = (6 + 2 * x_test**2 + 2 * x_test**4) / 3**6
assert abs(retarded_sum / retarded_law - 1) < 1e-10

# ---- Example: rough one-mode model of In2O3 spheres ----
radius, distance = 5.0, 50.0
temp1, temp2 = 400.0, 300.0
eps_inf, eps_static = 4.0, 9.0
mode_energy, width = 0.040, 0.002
hbar = const.hbar / const.e
boltzmann = const.k / const.e
hbar_c = const.hbar * const.c / const.e * 1e9
energy = np.linspace(1e-5, 1.0, 100000)
occupation_difference = (bose(energy, boltzmann * temp1)
                         - bose(energy, boltzmann * temp2))
strength = (eps_static - eps_inf) * mode_energy**2
epsilon = eps_inf + strength / (mode_energy**2 - energy**2
                               - 1j * width * energy)


def sphere_alpha(eps, order=1):
    return (radius**(2 * order + 1) * order * (eps - 1)
            / (order * eps + order + 1))


# Boundary matching of the potential and of the normal displacement
for order in (1, 2):
    eps_test = -1.7 + 0.4j
    matching = np.array(
        [[radius**order, radius**(-order - 1)],
         [eps_test * order * radius**(order - 1),
          -(order + 1) * radius**(-order - 2)]])
    source = np.array([radius**order, order * radius**(order - 1)])
    solved = np.linalg.solve(matching, source)[1]
    assert abs(solved / sphere_alpha(eps_test, order) - 1) < 1e-10

alpha = sphere_alpha(epsilon)
sphere_energy = np.sqrt(mode_energy**2 + strength / (eps_inf + 2))
oscillator = 3 * strength * radius**3 / (eps_inf + 2)**2


def lorentz_imag(resonance):
    return (oscillator * width * energy
            / ((resonance**2 - energy**2)**2 + (width * energy)**2))


assert np.allclose(alpha.imag, lorentz_imag(sphere_energy), rtol=1e-7)
square_integral = quad(
    lambda e: (oscillator * width * e / ((sphere_energy**2 - e**2)**2
               + (width * e)**2))**2, 0, 1, points=[sphere_energy],
    limit=300, epsabs=0, epsrel=1e-9)[0]
square_law = np.pi * oscillator**2 / (4 * sphere_energy**2 * width)
assert abs(square_integral / square_law - 1) < 1e-4


def near_power(imag1, imag2, factor=1.0):
    integrand = energy * imag1 * imag2 * occupation_difference * factor
    return 12 / (np.pi * hbar * distance**6) * trapezoid(integrand, energy)


power = near_power(alpha.imag, alpha.imag)
n1 = bose(sphere_energy, boltzmann * temp1)
n2 = bose(sphere_energy, boltzmann * temp2)
power_narrow = (3 * oscillator**2 * (n1 - n2)
                / (hbar * sphere_energy * width * distance**6))
assert abs(power_narrow / power - 1) < 0.01

# ---- Sizes of neglected effects ----
scattering = sum(t**2 / abs(1 - alpha**2 * t**2 / distance**6)**2
                 for t in (2, -1, -1)) / 6
change_scattering = near_power(alpha.imag, alpha.imag, scattering) / power - 1
phase = energy * distance / hbar_c
change_retarded = near_power(alpha.imag, alpha.imag,
                             (phase**2 + phase**4) / 3) / power
quadrupole = sphere_alpha(epsilon, 2)
change_quadrupole = (2 * quadrupole_weight / dipole_weight / distance**2
                     * near_power(alpha.imag, quadrupole.imag) / power)
mismatch = 0.02 * sphere_energy
ratio_mismatch = near_power(alpha.imag,
                            lorentz_imag(sphere_energy + mismatch)) / power
ratio_mismatch_law = width**2 / (width**2 + mismatch**2)
assert abs(ratio_mismatch / ratio_mismatch_law - 1) < 0.03

split_modes = (0.035, 0.045)
eps_split = eps_inf + sum(
    strength / 2 / (e0**2 - energy**2 - 1j * width * energy)
    for e0 in split_modes)
alpha_split = sphere_alpha(eps_split)
ratio_split = near_power(alpha_split.imag, alpha_split.imag) / power

carrier_density, mass_ratio, mobility = 1e18, 0.2, 50.0
mass = mass_ratio * const.m_e
plasma_squared = (hbar**2 * carrier_density * 1e6 * const.e**2
                  / (const.epsilon_0 * mass))
carrier_width = hbar * const.e / (mass * mobility * 1e-4)
eps_carriers = epsilon - plasma_squared / (energy * (energy
                                                   + 1j * carrier_width))
alpha_carriers = sphere_alpha(eps_carriers)
ratio_carriers = near_power(alpha_carriers.imag, alpha_carriers.imag) / power
carriers_per_sphere = carrier_density * 1e-21 * 4 * np.pi * radius**3 / 3


def far_power(imag):
    integrand = energy**4 * imag * occupation_difference
    return 4 / (np.pi * hbar * hbar_c**3) * trapezoid(integrand, energy)


# A constant absorption cross section must reproduce the Stefan-Boltzmann law
area_test = 1.0
far_test = far_power(area_test * hbar_c / (4 * np.pi * energy))
far_law = (4 * area_test * 1e-18 * const.sigma
           * (temp1**4 - temp2**4) / const.e)
assert abs(far_test / far_law - 1) < 1e-3
radiated = far_power(alpha.imag)

# Free-molecular nitrogen cooling, full accommodation, gas at temp2
gas_mass = 28.0 * const.atomic_mass
speed_mean = quad(lambda v: v * np.exp(-v**2 / 2) / np.sqrt(2 * np.pi),
                  0, np.inf)[0]
translation = (quad(lambda v: v**5 / 2 * np.exp(-v**2 / 2), 0, np.inf)[0]
               / quad(lambda v: v**3 * np.exp(-v**2 / 2), 0, np.inf)[0])
flux_per_pascal = speed_mean / np.sqrt(gas_mass * const.k * temp2)
gas_per_pascal = (4 * np.pi * radius**2 * 1e-18 * flux_per_pascal
                  * (translation + 1) * boltzmann * (temp1 - temp2))
equal_pressure = power / gas_per_pascal / const.torr

print("TESTS (dimensionless model units)")
print(f"quantum current, Hamiltonian dynamics: {current_dynamic:.5e}")
print(f"quantum current, formula with repeated scattering: {current_full:.5e}")
print(f"quantum current, weak-coupling formula: {current_weak:.5e}")
print(f"dynamic current at equal temperatures: {current_equal:.1e}")
print(f"Langevin power / classical law: {langevin_near/classical_law:.6f}")
print(f"Langevin distance exponent: {slope:.6f}")
print(f"dipole-dipole weight by quadrature: {dipole_weight:.6f}")
print(f"dipole-quadrupole weight by quadrature: {quadrupole_weight:.6f}")
print(f"retarded weight, derivative / formula: {retarded_sum/retarded_law:.8f}")
print(f"squared-spectrum integral / formula: {square_integral/square_law:.6f}")
print("EXAMPLE INPUTS (rough one-mode In2O3 model)")
print(f"radius: {radius:.1f} nm; centre distance: {distance:.1f} nm")
print(f"temperatures: {temp1:.0f} K and {temp2:.0f} K")
print(f"permittivity, high-frequency and static: {eps_inf:.1f}, {eps_static:.1f}")
print(f"transverse mode energy: {mode_energy:.3f} eV; width: {width:.3f} eV")
print("EXAMPLE RESULTS")
print(f"mode strength S: {strength:.5f} eV^2")
print(f"sphere resonance energy: {sphere_energy:.5f} eV")
print(f"oscillator strength f: {oscillator:.5f} eV^2 nm^3")
print(f"occupations at resonance: {n1:.4f} (hot), {n2:.4f} (cold)")
print(f"net power, full integral: {power:.4e} eV/s = {power*const.e:.4e} W")
print(f"net power, narrow-resonance formula: {power_narrow:.4e} eV/s")
print(f"coefficient P d^6: {power*distance**6:.4e} eV nm^6/s")
print(f"the same coefficient: {power*distance**6*1e6:.4e} eV angstrom^6/s")
print("NEGLECTED EFFECTS")
print(f"repeated scattering, relative change: {change_scattering:.2e}")
print(f"retardation, relative change: {change_retarded:.2e}")
print(f"reduced wavelength at resonance: {hbar_c/sphere_energy:.0f} nm")
print(f"dipole-quadrupole term, relative size: {change_quadrupole:.4f}")
print(f"resonance mismatch: {mismatch:.5f} eV (2 percent upward)")
print(f"power ratio with mismatch: {ratio_mismatch:.3f}")
print(f"mismatch formula: {ratio_mismatch_law:.3f}")
print(f"split mode energies: {split_modes[0]:.3f} and {split_modes[1]:.3f} eV")
print(f"power ratio with split mode: {ratio_split:.3f}")
print(f"carrier density: {carrier_density:.1e} cm^-3; mass: {mass_ratio:.1f} m_e")
print(f"carrier mobility: {mobility:.0f} cm^2/Vs; width: {carrier_width:.3f} eV")
print(f"mean carriers per sphere: {carriers_per_sphere:.2f}")
print(f"power ratio with continuum carriers: {ratio_carriers:.3f}")
print(f"net radiation to surroundings at 300 K: {radiated:.3e} eV/s")
print(f"radiation / near-field power: {radiated/power:.2e}")
print(f"nitrogen pressure for equal gas cooling: {equal_pressure:.2e} Torr")
print("verified")
```

Printed output:

```
TESTS (dimensionless model units)
quantum current, Hamiltonian dynamics: 6.39425e-04
quantum current, formula with repeated scattering: 6.39425e-04
quantum current, weak-coupling formula: 6.67632e-04
dynamic current at equal temperatures: -5.5e-13
Langevin power / classical law: 0.999995
Langevin distance exponent: -5.999993
dipole-dipole weight by quadrature: 6.000000
dipole-quadrupole weight by quadrature: 15.000000
retarded weight, derivative / formula: 1.00000000
squared-spectrum integral / formula: 1.000000
EXAMPLE INPUTS (rough one-mode In2O3 model)
radius: 5.0 nm; centre distance: 50.0 nm
temperatures: 400 K and 300 K
permittivity, high-frequency and static: 4.0, 9.0
transverse mode energy: 0.040 eV; width: 0.002 eV
EXAMPLE RESULTS
mode strength S: 0.00800 eV^2
sphere resonance energy: 0.05416 eV
oscillator strength f: 0.08333 eV^2 nm^3
occupations at resonance: 0.2623 (hot), 0.1403 (cold)
net power, full integral: 2.2805e+06 eV/s = 3.6538e-13 W
net power, narrow-resonance formula: 2.2804e+06 eV/s
coefficient P d^6: 3.5633e+16 eV nm^6/s
the same coefficient: 3.5633e+22 eV angstrom^6/s
NEGLECTED EFFECTS
repeated scattering, relative change: -1.12e-04
retardation, relative change: 6.28e-05
reduced wavelength at resonance: 3643 nm
dipole-quadrupole term, relative size: 0.0370
resonance mismatch: 0.00108 eV (2 percent upward)
power ratio with mismatch: 0.754
mismatch formula: 0.773
split mode energies: 0.035 and 0.045 eV
power ratio with split mode: 0.828
carrier density: 1.0e+18 cm^-3; mass: 0.2 m_e
carrier mobility: 50 cm^2/Vs; width: 0.116 eV
mean carriers per sphere: 0.52
power ratio with continuum carriers: 0.437
net radiation to surroundings at 300 K: 6.474e+02 eV/s
radiation / near-field power: 2.84e-04
nitrogen pressure for equal gas cooling: 7.33e-02 Torr
verified
```
